# When a second water molecule speeds ligand elimination in atomic layer deposition: a program that tests the result

```python
"""
Does a second water speed up ligand elimination at a metal-methyl site?

States: bare site S, one water SW, two waters SW2. Methane leaves
irreversibly from SW (rate constant k1) or, by proton relay, from SW2 (k2).
  a = [SW]/[S], b = [SW2]/[SW] at exchange equilibrium, r = k2/k1
  cost      = -kT ln b : free energy to bring the second water from the gas
  reduction =  kT ln r : lowering of the free-energy barrier by the relay
Results under test:
  relay flux / direct flux = r b = exp((reduction - cost)/kT)
  total rate / rate with second water barred
                           = (1 + r b)(1 + a)/(1 + a + a b)
  so the total can double only if reduction > cost, while any speed-up
  at all needs only r > a/(1 + a).
Energies in eV, temperatures in K, pressures in Torr, rates in 1/s.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = sc.k / sc.e
CM = sc.h * sc.c * 100 / sc.e          # eV per cm^-1

# Round model parameters
BIND1, BIND2 = 0.70, 0.60              # binding energies, zero point included
BARRIER1, BARRIER2 = 0.90, 0.60        # activation enthalpies
ENTROPY1, ENTROPY2 = 0.0, -2.0e-4      # activation entropies, eV/K
MODES = np.array([60., 100., 150., 250., 400., 600.])   # adsorbed water, cm^-1
SITE_AREA = 0.20e-18                   # m^2
PRESSURE = 1.0                         # Torr
IMAG1, IMAG2 = 1300., 1000.            # barrier frequencies, cm^-1

# Water molecule: masses, rotational constants from a rigid geometry
M_H, M_O = 1.00783 * sc.atomic_mass, 15.9949 * sc.atomic_mass
MASS = 2 * M_H + M_O
OH_LENGTH, HALF_ANGLE = 0.958e-10, np.radians(104.5 / 2)
I_C2 = 2 * M_H * (OH_LENGTH * np.sin(HALF_ANGLE))**2
I_PLANE = 2 * M_H * M_O / MASS * (OH_LENGTH * np.cos(HALF_ANGLE))**2
I_NORMAL = I_C2 + I_PLANE
ROT_C2, ROT_PLANE, ROT_NORMAL = [
    sc.hbar**2 / (2 * inertia) / sc.e for inertia in (I_C2, I_PLANE, I_NORMAL)]


def log_q_gas(T, p):
    """ln of translational (times kT/p) and classical rotational factors."""
    kT = KB * T
    density = (MASS * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5
    rotation = np.sqrt(np.pi * kT**3 / (ROT_C2 * ROT_PLANE * ROT_NORMAL)) / 2
    return np.log(density * sc.k * T / (p * sc.torr) * rotation)


def log_q_ads(T, modes=MODES):
    return -np.sum(np.log1p(-np.exp(-modes * CM / (KB * T))))


def uptake_cost(T, p, binding, modes=MODES):
    return KB * T * (log_q_gas(T, p) - log_q_ads(T, modes)) - binding


def barrier_reduction(T, barrier2=BARRIER2):
    return BARRIER1 - barrier2 - T * (ENTROPY1 - ENTROPY2)


def log_flux_ratio(T, p, binding=BIND2, barrier2=BARRIER2, modes=MODES):
    return (barrier_reduction(T, barrier2)
            - uptake_cost(T, p, binding, modes)) / (KB * T)


def eyring(T, enthalpy, entropy):
    return sc.k * T / sc.h * np.exp(-(enthalpy - T * entropy) / (KB * T))


def supply_rate(T, p):
    """Gas collisions per site and second, sticking probability one."""
    return p * sc.torr * SITE_AREA / np.sqrt(2 * np.pi * MASS * sc.k * T)


def network(supply, a, b, k1, k2, second=True):
    """Residence times from a bare start: mean rate, direct, relay shares."""
    supply2 = supply if second else 0.0
    loss = np.array([
        [supply, -supply, 0.0],
        [-supply / a, supply / a + supply2 + k1, -supply2],
        [0.0, -supply2 / b, supply2 / b + k2]])
    times = np.linalg.solve(loss.T, np.array([1.0, 0.0, 0.0]))
    return 1 / times.sum(), k1 * times[1], k2 * times[2]


def model(T, p, binding=BIND2, barrier2=BARRIER2):
    a = np.exp(-uptake_cost(T, p, BIND1) / (KB * T))
    b = np.exp(-uptake_cost(T, p, binding) / (KB * T))
    k1 = eyring(T, BARRIER1, ENTROPY1)
    k2 = eyring(T, barrier2, ENTROPY2)
    return supply_rate(T, p), a, b, k1, k2


def acceleration(a, b, r):
    return (1 + r * b) * (1 + a) / (1 + a + a * b)


def crossover(p, **changes):
    return brentq(lambda T: log_flux_ratio(T, p, **changes), 250, 800)


# Partition functions against explicit quantum levels
T_TEST = 430.0
kT = KB * T_TEST
BOX = 1e-6
n = np.arange(1, 500001, dtype=float)
box_unit = (np.pi * sc.hbar / BOX)**2 / (2 * MASS) / (sc.k * T_TEST)
box_sum = np.exp(-box_unit * n**2).sum()
rot_sum = 0.0
for J in range(41):
    for start, spin_weight in ((0, 1), (1, 3)):
        K = np.array([k for k in range(-J, J + 1) if (k - start) % 2 == 0])
        if len(K) == 0:
            continue
        JJ = J * (J + 1)
        H = np.diag((ROT_PLANE + ROT_NORMAL) / 2 * (JJ - K**2)
                    + ROT_C2 * K**2.0)
        k = K[:-1]
        couple = (ROT_PLANE - ROT_NORMAL) / 4 * np.sqrt(
            (JJ - k * (k + 1.0)) * (JJ - (k + 1.0) * (k + 2)))
        H = H + np.diag(couple, 1) + np.diag(couple, -1)
        levels = np.linalg.eigvalsh(H)
        rot_sum += spin_weight / 4 * (2 * J + 1) * np.exp(-levels / kT).sum()
level_log_gas = (3 * np.log(box_sum) + np.log(rot_sum)
                 + np.log(sc.k * T_TEST / (PRESSURE * sc.torr * BOX**3)))
gas_error = level_log_gas - log_q_gas(T_TEST, PRESSURE)
assert abs(gas_error) < 0.03           # classical rotation: about 1/T error
quanta = np.arange(1000)
level_log_ads = sum(np.log(np.exp(-quanta * w * CM / kT).sum()) for w in MODES)
assert abs(level_log_ads - log_q_ads(T_TEST)) < 1e-9

# Flux ratio and acceleration against the kinetic network, real supply rate
rows = []
for T in (375., 400., 425., 450., 475., 500., 525.):
    s, a, b, k1, k2 = model(T, PRESSURE)
    rate, direct, relay = network(s, a, b, k1, k2)
    barred = network(s, a, b, k1, k2, second=False)[0]
    ratio = np.exp(log_flux_ratio(T, PRESSURE))
    gain = acceleration(a, b, k2 / k1)
    assert abs(relay / direct / ratio - 1) < 0.01   # finite exchange rate
    assert abs(rate / barred / gain - 1) < 0.01
    assert abs(direct + relay - 1) < 1e-6
    formula_rate = (k1 * a + k2 * a * b) / (1 + a + a * b)
    assert abs(rate / formula_rate - 1) < 0.01
    rows.append((T, uptake_cost(T, PRESSURE, BIND2), barrier_reduction(T),
                 a, b, ratio, gain, barred, rate))
assert rows[-1][2] < rows[-1][1] and rows[-1][6] > 1   # literal claim fails

# Random scan of the acceleration and doubling conditions
rng = np.random.default_rng(4)
slowed = sped = doubled = sped_uphill = 0
for _ in range(2000):
    a, b = 10**rng.uniform(-2, 1, 2)
    r = 10**rng.uniform(-1.5, 3)
    full = network(1e8, a, b, 1.0, r)[0]
    gain = full / network(1e8, a, b, 1.0, r, second=False)[0]
    if abs(gain - 1) > 1e-3:
        assert (gain > 1) == (r > a / (1 + a))
        slowed += gain < 1
        sped += gain > 1
        sped_uphill += gain > 1 and r * b < 1
    if abs(gain - 2) > 1e-2:
        assert (gain > 2) == (r * b > 1 + 2 * a * b / (1 + a))
        doubled += gain > 2
    if r * b < 1:
        assert gain < 2
assert min(slowed, sped, doubled, sped_uphill) > 20

# A trap: the relay carries most flux, yet the total rate falls
trap_a, trap_b, trap_r = 3.0, 10.0, 0.3
trap_rate, trap_direct, trap_relay = network(1e8, trap_a, trap_b, 1.0, trap_r)
trap_gain = trap_rate / network(1e8, trap_a, trap_b, 1., trap_r, False)[0]
assert trap_relay > trap_direct and trap_gain < 1

# The free energy of SW2 cancels when its transition state is held fixed
_, direct, relay = network(*model(425., PRESSURE))
_, direct_deep, relay_deep = network(
    *model(425., PRESSURE, BIND2 + 0.10, BARRIER2 + 0.10))
assert abs(relay_deep / direct_deep / (relay / direct) - 1) < 0.01

# Slow water supply
slow_supply, slow_b, slow_k2 = 2.0, 0.5, 12.0
_, direct, relay = network(slow_supply, 0.4, slow_b, 1.0, slow_k2)
k_des = slow_supply / slow_b
assert abs(relay / direct - slow_k2 * slow_b / (1 + slow_k2 / k_des)) < 1e-9

# Reaction order in water pressure
orders = []
for T in (375., 425., 525.):
    h = 0.01
    up = network(*model(T, PRESSURE * np.exp(h)))[0]
    down = network(*model(T, PRESSURE * np.exp(-h)))[0]
    measured = np.log(up / down) / (2 * h)
    _, a, b, k1, k2 = model(T, PRESSURE)
    f_relay = k2 * b / (k1 + k2 * b)
    order = 1 + f_relay - (a + 2 * a * b) / (1 + a + a * b)
    assert abs(measured - order) < 5e-3     # finite exchange rate
    orders.append((T, f_relay, order))

# Temperature and pressure laws
Tx = crossover(PRESSURE)
kTx = KB * Tx
quantum = MODES * CM
vib_energy = np.sum(quantum / np.expm1(quantum / kTx))
cost_enthalpy = -BIND2 + vib_energy - 4 * kTx
driving = BARRIER1 - BARRIER2 - cost_enthalpy
dT = 0.05
slope = (log_flux_ratio(Tx + dT, PRESSURE) - log_flux_ratio(Tx - dT, PRESSURE)
         ) / (1 / (KB * (Tx + dT)) - 1 / (KB * (Tx - dT)))
assert abs(slope / driving - 1) < 1e-5
shift_law = KB * Tx**2 / driving
shift_num = (crossover(PRESSURE * np.exp(0.02))
             - crossover(PRESSURE * np.exp(-0.02))) / 0.04
assert abs(shift_num / shift_law - 1) < 1e-3
p_equal = PRESSURE * np.exp(-log_flux_ratio(475., PRESSURE))
_, direct, relay = network(*model(475., p_equal))
assert abs(relay / direct - 1) < 0.01


# Tunnelling through V0 sech^2 barriers matched to the barrier frequency
def transmission(E, V0, hw):
    s = 2 * V0 / hw
    top = np.sinh(np.pi * s * np.sqrt(E / V0))**2
    return top / (top + np.cosh(np.pi / 2 * np.sqrt(4 * s**2 - 1))**2)


def tunnel_factor(T, V0, wavenumber):
    E = np.linspace(0, V0 + 40 * KB * T, 20001)
    f = transmission(E, V0, wavenumber * CM) * np.exp((V0 - E) / (KB * T))
    return (f.sum() - (f[0] + f[-1]) / 2) * (E[1] - E[0]) / (KB * T)


for V0, wavenumber in ((BARRIER1, IMAG1), (BARRIER2, IMAG2)):
    s = 2 * V0 / (wavenumber * CM)
    q = s * np.sqrt(0.8)
    wave = solve_ivp(
        lambda u, y: [y[1], (s**2 / np.cosh(u)**2 - q**2) * y[0]],
        (12, -12), [np.exp(12j * q), 1j * q * np.exp(12j * q)],
        method="DOP853", rtol=1e-10, atol=1e-12).y[:, -1]
    incident = abs(wave[0] + wave[1] / (1j * q)) / 2
    exact = transmission(0.8 * V0, V0, wavenumber * CM)
    assert abs(1 / incident**2 / exact - 1) < 1e-4

kappa1 = tunnel_factor(Tx, BARRIER1, IMAG1)
kappa2 = tunnel_factor(Tx, BARRIER2, IMAG2)
Tx_tunnel = brentq(lambda T: log_flux_ratio(T, PRESSURE) + np.log(
    tunnel_factor(T, BARRIER2, IMAG2) / tunnel_factor(T, BARRIER1, IMAG1)),
    300, 700)
Tx_weak = crossover(PRESSURE, barrier2=BARRIER2 + 0.05)
Tx_strong = crossover(PRESSURE, barrier2=BARRIER2 - 0.05)
soft_modes = MODES.copy()
soft_modes[0] /= 2
Tx_soft = crossover(PRESSURE, modes=soft_modes)
s, a, b, k1, k2 = model(Tx, PRESSURE)

print(f"Binding of first, second water: {BIND1:.2f}, {BIND2:.2f} eV")
print(f"Activation enthalpy direct, relay: {BARRIER1:.2f}, {BARRIER2:.2f} eV")
print(f"Activation entropy direct, relay: {1e3*ENTROPY1:.1f}, "
      f"{1e3*ENTROPY2:.1f} meV/K")
print("Adsorbed-water modes:", *[f"{w:.0f}" for w in MODES], "cm^-1")
print(f"Water pressure {PRESSURE:.1f} Torr, site area {SITE_AREA*1e18:.2f} nm2")
print("Water rotational constants:", *[f"{x/CM:.2f}" for x in
      (ROT_PLANE, ROT_C2, ROT_NORMAL)], "cm^-1")
print(f"ln q_gas, levels minus formula at {T_TEST:.0f} K: {gas_error:.4f}")
print("T/K  cost/eV  reduction/eV  a  b  relay:direct  total gain")
for row in rows:
    print(f"{row[0]:.0f}  {row[1]:.3f}  {row[2]:.3f}  {row[3]:.3e}  "
          f"{row[4]:.3e}  {row[5]:.3f}  {row[6]:.3f}")
print("T/K  rate with second water barred, allowed (1/s)")
for row in rows:
    print(f"{row[0]:.0f}  {row[7]:.3e}  {row[8]:.3e}")
print("T/K  relay share  reaction order in water")
for T, share, order in orders:
    print(f"{T:.0f}  {share:.3f}  {order:.3f}")
print(f"Equal-flux temperature: {Tx:.1f} K = {Tx-sc.zero_Celsius:.1f} C")
print(f"  kT there: {kTx:.5f} eV")
print(f"  ln q_gas, ln q_ads: {log_q_gas(Tx, PRESSURE):.3f}, "
      f"{log_q_ads(Tx):.3f}")
print(f"  cost = reduction: {uptake_cost(Tx, PRESSURE, BIND2):.4f} eV")
print(f"  enthalpy part of cost: {cost_enthalpy:.4f} eV")
print(f"  entropy part of cost (-T dS): "
      f"{uptake_cost(Tx, PRESSURE, BIND2)-cost_enthalpy:.4f} eV")
print(f"  enthalpy difference driving the shift: {driving:.4f} eV")
print(f"  total gain there: {acceleration(a, b, k2/k1):.4f}")
print(f"  local slope of that temperature, per decade of pressure: {shift_law*np.log(10):.1f} K")
print(f"Pressure for equal flux at 475 K: {p_equal:.2f} Torr")
print(f"Trap case a, b, r: {trap_a:.1f}, {trap_b:.1f}, {trap_r:.1f}")
print(f"  relay share {trap_relay:.3f}, total gain {trap_gain:.3f}")
print(f"Random scan: slowed {slowed}, sped up {sped}, doubled {doubled}")
print(f"  sped up although cost exceeds reduction: {sped_uphill}")
print(f"Barrier frequencies direct, relay: {IMAG1:.0f}i, {IMAG2:.0f}i cm^-1")
print(f"Tunnelling factors direct, relay: {kappa1:.3f}, {kappa2:.3f}")
print(f"Equal-flux T with tunnelling: {Tx_tunnel:.1f} K")
print(f"Equal-flux T, relay barrier +0.05, -0.05 eV: "
      f"{Tx_weak:.1f}, {Tx_strong:.1f} K")
print(f"Equal-flux T, lowest mode halved: {Tx_soft:.1f} K")
print(f"Supply per site {s:.3e} 1/s; k1 {k1:.3e}, k2 {k2:.3e} 1/s")
print(f"k2 / desorption rate of second water: {k2*b/s:.2e}")
print(f"Third water, same binding, no further reduction: flux x {b:.2e}")
print("all assertions hold")
```

It prints:

```
Binding of first, second water: 0.70, 0.60 eV
Activation enthalpy direct, relay: 0.90, 0.60 eV
Activation entropy direct, relay: 0.0, -0.2 meV/K
Adsorbed-water modes: 60 100 150 250 400 600 cm^-1
Water pressure 1.0 Torr, site area 0.20 nm2
Water rotational constants: 27.38 14.58 9.51 cm^-1
ln q_gas, levels minus formula at 430 K: 0.0106
T/K  cost/eV  reduction/eV  a  b  relay:direct  total gain
375  0.106  0.225  8.350e-01  3.782e-02  39.958  40.265
400  0.153  0.220  2.125e-01  1.168e-02  6.908  7.892
425  0.201  0.215  6.388e-02  4.164e-03  1.476  2.475
450  0.248  0.210  2.205e-02  1.673e-03  0.376  1.376
475  0.295  0.205  8.551e-03  7.430e-04  0.111  1.111
500  0.342  0.200  3.661e-03  3.594e-04  0.037  1.037
525  0.388  0.195  1.706e-03  1.870e-04  0.014  1.014
T/K  rate with second water barred, allowed (1/s)
375  2.854e+00  1.149e+02
400  6.685e+00  5.274e+01
425  1.130e+01  2.797e+01
450  1.684e+01  2.317e+01
475  2.370e+01  2.633e+01
500  3.222e+01  3.342e+01
525  4.270e+01  4.330e+01
T/K  relay share  reaction order in water
375  0.976  1.494
425  0.596  1.536
525  0.014  1.012
Equal-flux temperature: 431.8 K = 158.7 C
  kT there: 0.03721 eV
  ln q_gas, ln q_ads: 26.790, 4.925
  cost = reduction: 0.2136 eV
  enthalpy part of cost: -0.6019 eV
  entropy part of cost (-T dS): 0.8156 eV
  enthalpy difference driving the shift: 0.9019 eV
  total gain there: 1.9997
  local slope of that temperature, per decade of pressure: 41.0 K
Pressure for equal flux at 475 K: 8.99 Torr
Trap case a, b, r: 3.0, 10.0, 0.3
  relay share 0.750, total gain 0.471
Random scan: slowed 350, sped up 1629, doubled 1015
  sped up although cost exceeds reduction: 550
Barrier frequencies direct, relay: 1300i, 1000i cm^-1
Tunnelling factors direct, relay: 2.474, 1.668
Equal-flux T with tunnelling: 424.6 K
Equal-flux T, relay barrier +0.05, -0.05 eV: 407.9, 455.8 K
Equal-flux T, lowest mode halved: 443.7 K
Supply per site 7.966e+05 1/s; k1 2.820e+02, k2 8.782e+04 1/s
k2 / desorption rate of second water: 3.54e-04
Third water, same binding, no further reduction: flux x 3.21e-03
all assertions hold
```
